# Slonczewski's Tunnelling Polarization and Its Reversal by Barrier Height

Suppose that the spin polarization of a tunnelling current is taken to be a property of the ferromagnet alone, equal to the polarization of its density of states at the Fermi energy. For free electrons in three dimensions the density of states is proportional to the wave number, so this rule gives $(k_\uparrow-k_\downarrow)/(k_\uparrow+k_\downarrow)$, which is positive whatever the barrier. The rule fails even for free electrons. With a low barrier the current can be carried mostly by minority electrons, and a junction between two different ferromagnets can then conduct better with antiparallel magnetizations than with parallel ones. What is missing is the ease with which each spin passes from the metal into the barrier.

The model has a ferromagnet on the left, the source, a rectangular barrier in $0<x<d$, and a second metal on the right, the drain. Hartree atomic units are used, with electron mass 1 everywhere; conductances are written in units of $e^2/h$. The temperature is zero and the bias is small, so only electrons at the Fermi energy $E_F$ matter. Exchange shifts the band bottoms $V_\uparrow$ and $V_\downarrow$ of the ferromagnet relative to each other, and both lie below $E_F$:

$$
\frac{k_s^2}{2}=E_F-V_s\equiv K_s,\qquad s=\uparrow,\downarrow,\qquad k_\uparrow>k_\downarrow>0 .
$$

Here $\uparrow$ denotes majority and $\downarrow$ minority spin. The barrier top lies a height $\phi$ above $E_F$ for both spins, which gives the decay constant $\kappa$ through $\kappa^2=2\phi$. Spin is conserved in the barrier. The interfaces are flat, so the transverse wave vector $\mathbf q$ is conserved too. Consider first $\mathbf q=0$, normal incidence.

Let an electron of wave number $k$ arrive from the source. In a thick barrier the wave near the source is almost purely decaying, and we write

$$
\psi=e^{ikx}+re^{-ikx}\quad(x<0),\qquad \psi=a\,e^{-\kappa x}\quad(x>0).
$$

Continuity of the wave and of its slope at $x=0$ requires

$$
1+r=a,\qquad ik(1-r)=-\kappa a .
$$

Substituting $r=a-1$ in the second condition gives $ik(2-a)=-\kappa a$, so $2ik=a(ik-\kappa)$. Multiplying both sides by $-i$ yields

$$
a=\frac{2k}{k+i\kappa},\qquad |a|^2=\frac{4k^2}{k^2+\kappa^2}.
$$

At the drain this wave has shrunk to $a e^{-\kappa d}$. There it produces a reflected wave, which decays back towards the source, and a transmitted wave of wave number $k'$. With the common factor $ae^{-\kappa d}$ taken out,

$$
e^{-\kappa(x-d)}+\rho\,e^{\kappa(x-d)}\quad(x<d),\qquad \tau\,e^{ik'(x-d)}\quad(x>d).
$$

Matching at $x=d$ gives $1+\rho=\tau$ and $-\kappa(1-\rho)=ik'\tau$. Eliminating $\rho=\tau-1$ gives $-\kappa(2-\tau)=ik'\tau$, hence

$$
\tau=\frac{2\kappa}{\kappa-ik'},\qquad |\tau|^2=\frac{4\kappa^2}{\kappa^2+k'^2}.
$$

The reflected part has $\rho=\tau-1=(\kappa+ik')/(\kappa-ik')$, of modulus 1. It must cross the barrier back to the source and then forward again before it can alter the transmitted wave, which costs a factor $e^{-2\kappa d}$ in amplitude. Repeated reflections are therefore relative corrections of order $e^{-2\kappa d}$, and they are dropped.

The transmission probability is a ratio of fluxes. With unit mass the flux of a propagating wave is its wave number times its squared amplitude, so

$$
T=\frac{k'}{k}\,|a|^2|\tau|^2e^{-2\kappa d}
=\frac{16\,kk'\kappa^2}{(\kappa^2+k^2)(\kappa^2+k'^2)}\,e^{-2\kappa d}.
$$

This separates into one factor for each interface:

$$
T=16\,A(k)\,A(k')\,e^{-2\kappa d},\qquad A(k)=\frac{k\kappa}{\kappa^2+k^2}.
$$

The separation is what allows a polarization to be assigned to one electrode together with its barrier. It belongs to the thick-barrier limit, because repeated reflections couple the two interfaces.

Now let the drain also be a ferromagnet, with its magnetization at an angle $\theta$ to that of the source. An electron of source spin $s$ enters the barrier with its spin state unchanged. Since $\kappa$ is the same for both spins, the state is still unchanged at the drain, where it must be expanded in the spin states $s'$ of the drain axis. With $s,s'=\pm1$ in algebraic expressions, the squared overlaps are $\cos^2(\theta/2)$ for $s'=s$ and $\sin^2(\theta/2)$ for $s'=-s$, or together $(1+ss'\cos\theta)/2$. Hence

$$
T_{s's}=16\,A^L_sA^R_{s'}\,e^{-2\kappa d}\,\frac{1+ss'\cos\theta}{2},
$$

where $A^L_s$ and $A^R_{s'}$ are the interface factors of source and drain. The two incident spins are independent, and the two outgoing spin states are orthogonal, so the probabilities add:

$$
\sum_{s,s'}T_{s's}=8e^{-2\kappa d}\left[\sum_sA^L_s\sum_{s'}A^R_{s'}+\cos\theta\sum_s sA^L_s\sum_{s'}s'A^R_{s'}\right].
$$

For each electrode define

$$
S=A_\uparrow+A_\downarrow,\qquad P=\frac{A_\uparrow-A_\downarrow}{A_\uparrow+A_\downarrow}.
$$

Then $\sum_s sA_s=PS$, and the total transmission is

$$
T(\theta)=8S_LS_R\,e^{-2\kappa d}\,(1+P_LP_R\cos\theta).
$$

The same $P$ has a direct meaning when the drain is a normal metal. Both spins then share one drain factor, which cancels from the ratio, and $P$ is the difference of the majority and minority currents divided by their sum. Positive $P$ means that majority electrons dominate.

It remains to insert $A(k)$. Over the common denominator $(\kappa^2+k_\uparrow^2)(\kappa^2+k_\downarrow^2)$, and with a common factor $\kappa$ removed, the numerator of the difference $A_\uparrow-A_\downarrow$ is

$$
\begin{aligned}
k_\uparrow(\kappa^2+k_\downarrow^2)-k_\downarrow(\kappa^2+k_\uparrow^2)
&=\kappa^2(k_\uparrow-k_\downarrow)-k_\uparrow k_\downarrow(k_\uparrow-k_\downarrow)\\
&=(k_\uparrow-k_\downarrow)(\kappa^2-k_\uparrow k_\downarrow),
\end{aligned}
$$

and that of the sum is

$$
k_\uparrow(\kappa^2+k_\downarrow^2)+k_\downarrow(\kappa^2+k_\uparrow^2)
=(k_\uparrow+k_\downarrow)(\kappa^2+k_\uparrow k_\downarrow).
$$

The denominators cancel in the ratio, leaving Slonczewski's polarization:

$$
P=\frac{k_\uparrow-k_\downarrow}{k_\uparrow+k_\downarrow}\;
\frac{\kappa^2-k_\uparrow k_\downarrow}{\kappa^2+k_\uparrow k_\downarrow}.
$$

The first factor is the density-of-states polarization. The second is the interface factor, and it lies between $-1$ and $1$. Since the first factor is positive, the sign of $P$ is that of $\kappa^2-k_\uparrow k_\downarrow$. It changes where $2\phi=k_\uparrow k_\downarrow=\sqrt{2K_\uparrow\,2K_\downarrow}$, that is, at

$$
\phi_0=\sqrt{K_\uparrow K_\downarrow}.
$$

The barrier height at the reversal is the geometric mean of the two Fermi kinetic energies. A higher barrier favours majority electrons and a lower one minority electrons.

The reason can be read from $A$. Dividing its numerator and denominator by $k\kappa$ gives

$$
A(k)=\frac{1}{\kappa/k+k/\kappa}=\frac{1}{2\cosh\ln(k/\kappa)} .
$$

This is largest at $k=\kappa$ and symmetric about that point on a logarithmic scale. The spin whose wave number is nearer to $\kappa$ on that scale tunnels better. The two sides of the maximum have different origins. From the amplitude found above, $A=\kappa|a|^2/(4k)$, so at fixed $\kappa$ the factor measures the density that an incident wave of unit flux leaves at the barrier entrance. For $k\ll\kappa$ the wave nearly has a node at the interface, $|a|^2$ grows as $k^2$, and the faster electron gains. For $k\gg\kappa$, $|a|^2$ saturates at 4 while the flux continues to grow with $k$, so the density per unit flux falls and the slower electron gains.

Several limits follow at normal incidence. They carry over to a planar junction only if the barrier is thick enough for the conditions derived below. For $\kappa^2\gg k_\uparrow k_\downarrow$ the interface factor tends to 1 and the density-of-states value is recovered. For $\kappa^2\ll k_\uparrow k_\downarrow$ the same magnitude appears with a negative sign, provided that $d$ is increased so that $\kappa d$ stays large. For weak exchange splitting, $k_{\uparrow,\downarrow}=k\pm\delta/2$ with $\delta\ll k$, the first order in $\delta$ is

$$
P\simeq\frac{\delta}{2k}\,\frac{\kappa^2-k^2}{\kappa^2+k^2},
$$

so the reversal occurs where the barrier height equals the common kinetic energy. If instead $k_\downarrow\to0$ at fixed $\kappa$, then $P\to1$ and the reversal height goes to zero. Once the minority band is empty at $E_F$, no minority electron arrives, the polarization is 1 and there is no reversal. An imaginary $k_\downarrow$ must not be put into the formula, since $A_\downarrow$ would then no longer describe an incident flux.

A different effective mass $m_b$ in the barrier changes the height of the reversal. The quantity that is continuous at an interface is then the slope divided by the mass, so $\kappa$ is replaced by $\kappa/m_b$ in both matching conditions, while the exponential keeps $\kappa$, with $\kappa^2=2m_b\phi$. The reversal condition becomes $\kappa^2/m_b^2=2\phi/m_b=k_\uparrow k_\downarrow$, or $\phi_0=m_b\sqrt{K_\uparrow K_\downarrow}$. A light barrier mass therefore lowers the reversal height. Below, $m_b=1$ again.

A planar junction also carries electrons with $\mathbf q\neq0$. Write $y=q^2$. The number of transverse states per area is $\int d^2q/(2\pi)^2=(1/4\pi)\int dy$, so the conductance per area is

$$
G=\frac{e^2}{h}\,\frac{1}{4\pi}\int dy\;T(y).
$$

Transverse motion takes the energy $y/2$ from the motion along $x$. In $T$ this replaces $k_s^2$ by $k_s^2-y$ and $\kappa^2$ by $\kappa^2+y$. For $y\ll\kappa^2$ the decay constant is $\sqrt{\kappa^2+y}\simeq\kappa+y/(2\kappa)$, so that

$$
e^{-2d\sqrt{\kappa^2+y}}\simeq e^{-2\kappa d}\,e^{-yd/\kappa}.
$$

The important values of $y$ are of order $\kappa/d$. The next term of the root, $-y^2/(8\kappa^3)$, then changes the exponent by an amount of order $1/(\kappa d)$, which is small for a thick barrier. If $\kappa/d$ is also much smaller than the squared wave numbers of both electrodes, the interface factors can be taken at $y=0$ and the integral extended to infinity. It equals $\int_0^\infty e^{-yd/\kappa}dy=\kappa/d$, and

$$
G(\theta)=G_0(1+P_LP_R\cos\theta),\qquad
G_0=\frac{e^2}{h}\,\frac{2\kappa}{\pi d}\,S_LS_R\,e^{-2\kappa d}.
$$

The prefactor is $8/(4\pi)=2/\pi$. The polarization at normal incidence is thus that of the whole junction to leading order.

The second condition, $\kappa/d\ll k_\downarrow^2$, can be more severe than $\kappa d\gg1$, and its effect can be calculated. Take a normal drain. The polarization at thickness $d$ is the average of $P(y)$, weighted by the total transmission at $y$. Since $\kappa^2+k_s^2$ does not depend on $y$,

$$
A_s(y)=\frac{\sqrt{k_s^2-y}\,\sqrt{\kappa^2+y}}{\kappa^2+k_s^2}.
$$

Let $R=A_\uparrow/A_\downarrow$. The factor $\sqrt{\kappa^2+y}$ cancels from $R$, so at $y=0$

$$
\frac{d\ln R}{dy}=\frac12\left(\frac1{k_\downarrow^2}-\frac1{k_\uparrow^2}\right).
$$

Because $P=(R-1)/(R+1)$, we have $1-P^2=4R/(R+1)^2$ and $dP/d\ln R=2R/(R+1)^2=(1-P^2)/2$. The mean of $y$ is $\kappa/d$ to leading order. Changes in the weight affect the average of $yP'(0)$ only at second order in $1/d$. Therefore

$$
P_d=P+\frac{\kappa}{d}\,C+O(d^{-2}),\qquad
C=\frac{1-P^2}{4}\left(\frac1{k_\downarrow^2}-\frac1{k_\uparrow^2}\right).
$$

The coefficient $C$ is positive: the same transverse energy removes a larger fraction of the minority electron's normal kinetic energy. To this order a finite thickness favours majority electrons and moves the reversal to a lower barrier.

For numbers, take the round parameters $k_\uparrow=0.60$ and $k_\downarrow=0.30\ \mathrm{bohr}^{-1}$, with a normal drain of wave number $0.80\ \mathrm{bohr}^{-1}$. The kinetic energies are $0.180$ and $0.045$ hartree, and the density-of-states polarization is $0.30/0.90=0.333$. The thick-barrier reversal is at

$$
\phi_0=\sqrt{0.180\times0.045}=0.090\ \text{hartree}=2.45\ \text{eV}.
$$

Above it, at $\phi=0.18$ hartree, $\kappa=0.60\ \mathrm{bohr}^{-1}$ equals $k_\uparrow$, and the majority spin is perfectly matched:

$$
A_\uparrow=\frac{0.36}{0.72}=0.50,\qquad
A_\downarrow=\frac{0.18}{0.45}=0.40,\qquad
P=\frac{0.10}{0.90}=0.111 .
$$

Below it, at $\phi=0.02$ hartree, $\kappa=0.20\ \mathrm{bohr}^{-1}$ is nearer to $k_\downarrow$. The factors are $A_\uparrow=0.300$ and $A_\downarrow=0.462$, and $P=-0.212$. A numerical solution of the full matching problem at normal incidence, including repeated reflections, confirms the polarization, the angular law and the reversal height in tests with $\kappa d=10$.

A barrier of $d=20$ bohr, about 1.06 nm, is far from the limit in the transverse integral. At $\phi=0.18$ hartree, $\kappa/d=0.03\ \mathrm{bohr}^{-2}$ is one third of $k_\downarrow^2=0.09\ \mathrm{bohr}^{-2}$. The coefficient is $C=2.06\ \mathrm{bohr}^2$, so the first-order polarization is $0.111+0.03\times2.06=0.173$, whereas the full integral gives $0.2205$. Higher orders are not negligible here. The coefficient itself is sound: extrapolation from integrals at 400 and 800 bohr gives $2.06\ \mathrm{bohr}^2$ as well.

At the two finite thicknesses considered here the reversal survives but moves. The full integral places it at $0.060$ hartree, or 1.64 eV, for $d=20$ bohr, and at $0.077$ hartree, or 2.09 eV, for $d=40$ bohr. Both lie below the limit of 2.45 eV, in the direction given by the positive $C$.

At the highest barrier in the numerical output, $\phi=0.36$ hartree, the polarization for $d=20$ bohr is $0.3465$, which exceeds the density-of-states value $0.333$. The thick-barrier formula gives $0.200$ here, and at no barrier height can it exceed the density-of-states value $0.333$, since the interface factor is less than 1. There is no contradiction, because the bound applies at each $y$ with the wave numbers belonging to that $y$. The ratio $(k_\uparrow-k_\downarrow)/(k_\uparrow+k_\downarrow)$ formed from $\sqrt{k_s^2-y}$ grows with $y$, and for $y>k_\downarrow^2$ no minority electrons arrive at all, so those transverse states contribute a polarization of 1.

The sign of $P$ is hidden in the magnetoresistance of a junction with identical electrodes. With parallel and antiparallel conductances proportional to $1+P_LP_R$ and $1-P_LP_R$,

$$
\frac{G_{\rm P}-G_{\rm AP}}{G_{\rm AP}}=\frac{2P_LP_R}{1-P_LP_R}.
$$

For identical electrodes $P_LP_R=P^2$. In the thick limit the magnetoresistance falls to zero at $\phi_0$ and rises again on the other side without becoming negative. At finite thickness, with repeated reflections still neglected, $G_{\rm P}-G_{\rm AP}$ is an integral of $(A_\uparrow-A_\downarrow)^2$ with a positive weight, where $A_\downarrow=0$ for $y>k_\downarrow^2$. It therefore remains positive even where the mean polarization vanishes. The spin of the current in a normal drain shows the sign directly. With a second, different ferromagnet as drain, the sign of the magnetoresistance in the thick limit shows whether the two polarizations have equal or opposite signs.

Let the second ferromagnet have $k_\uparrow=1.20$ and $k_\downarrow=0.50\ \mathrm{bohr}^{-1}$. These values are chosen for illustration: they imply an exchange splitting of $0.595$ hartree, about 16 eV, far larger than in any 3d ferromagnet. Its reversal height is $1.20\times0.50/2=0.30$ hartree. A barrier of $0.18$ hartree lies above the reversal of the first electrode and below that of the second, for which

$$
P_2=\frac{0.70}{1.70}\times\frac{0.36-0.60}{0.36+0.60}=-0.103 .
$$

The product is $0.111\times(-0.103)=-0.0114$, and in the thick limit the magnetoresistance is $-2.26\%$: the antiparallel state conducts better. Two electrodes of the first kind would give $+2.50\%$ at the same barrier height, again in the thick limit. The density-of-states rule would predict a positive value for both junctions.

The transverse integral for the unlike pair gives $-2.27\%$ at $d=2000$ bohr and $-2.16\%$ at 20 bohr. The nearness of the latter to the limit does not show that the thick-barrier expansion is accurate there. The first correction to the averaged product $P_1P_2$ is $(\kappa/d)(C_1P_2+P_1C_2)$. With $C_2=0.82\ \mathrm{bohr}^2$ from the formula for $C$, the bracket is $-0.21+0.09=-0.12\ \mathrm{bohr}^2$, which makes the magnetoresistance more negative, as found at 2000 bohr. At 20 bohr it is less negative than the limit, so higher orders have outweighed the first. The inverse sign persists at 20 bohr, but its size at such a thickness has to come from the full integral, and in a thinner barrier the sign itself is lost: the integral gives $-1.33\%$ at 15 bohr, $-0.10\%$ at 12 bohr and $+1.38\%$ at 10 bohr.

All of these results belong to the model: one parabolic band per spin, one decay constant for both spins, and flat interfaces. They show that the barrier can control the sign of the polarization, but they do not predict the sign in a real junction. There the $d$ bands and the bonding at the interface matter, and in a crystalline barrier such as MgO the decay constant depends on the symmetry of the incoming Bloch state, so a single $\kappa$ no longer describes both spins.

## Values computed for the example and the checks

```
Ferromagnet 1: k_up, k_down = 0.60, 0.30 bohr^-1
Ferromagnet 2: k_up, k_down = 1.20, 0.50 bohr^-1
Normal drain: k = 0.80 bohr^-1
Ferromagnet 1 kinetic energies up, down = 0.1800, 0.0450 hartree
Ferromagnet 1 exchange splitting = 0.1350 hartree
Bare factor (k_up-k_down)/(k_up+k_down) = 0.3333
Example thickness d = 20.0 bohr = 1.058 nm
Table for ferromagnet 1 (phi hartree, kappa bohr^-1, rest pure):
phi    kappa   A_up    A_down  factor   P_thick  P(d=20 bohr)
0.020  0.2000  0.3000  0.4615  -0.6364  -0.2121  -0.1708
0.045  0.3000  0.4000  0.5000  -0.3333  -0.1111  -0.0534
0.090  0.4243  0.4714  0.4714  +0.0000  +0.0000  +0.0796
0.180  0.6000  0.5000  0.4000  +0.3333  +0.1111  +0.2205
0.360  0.8485  0.4714  0.3143  +0.6000  +0.2000  +0.3465
Reversal height, thick limit, full matching = 0.09000 hartree = 2.449 eV
Reversal height at d = 20 bohr = 0.06026 hartree = 1.640 eV
Reversal height at d = 40 bohr = 0.07674 hartree = 2.088 eV
Wave number of best transmission at kappa=0.5: 0.50000 bohr^-1
P at kappa = 100 bohr^-1: +0.33332
P at kappa = 0.001 bohr^-1: -0.33333
Conductance / leading formula, extrapolated = 1.00001
Coefficient of kappa/d at phi=0.18: formula 2.0576 bohr^2
Coefficient of kappa/d at phi=0.18: integral 2.0569 bohr^2
First-order P at phi=0.18 hartree, d=20 bohr = +0.1728
At phi=0.18 hartree: P_1 = +0.1111, P_2 = -0.1029
Ferromagnet 2 reversal height = 0.3000 hartree
Product P_1*P_2 = -0.01144
Magnetoresistance 1-2, thick formula = -2.262 percent
Magnetoresistance 1-2, integral d=2000 bohr = -2.269 percent
Magnetoresistance 1-2, integral d=20 bohr = -2.163 percent
Magnetoresistance 1-1, thick formula = +2.500 percent
```
